# Weak localisation and universal fluctuations of an AuPd wire from DMPK moments

## Ground rules

A phase-coherent wire of length $L$ connects two ideal leads at zero temperature and small bias. Its transmission eigenvalues are $\tau_1,\dots,\tau_N$, and we write

$$T_k=\sum_{n=1}^N\tau_n^k,\qquad T\equiv T_1,\qquad G=G_0T,\qquad G_0=\frac{2e^2}{h}.$$

The symmetry index is $\beta=1$ with time-reversal and spin-rotation symmetry, $\beta=2$ with time reversal broken and spin degeneracy kept, and $\beta=4$ with time reversal kept and spin-rotation symmetry broken by strong spin-orbit scattering. For $\beta=4$ the eigenvalues come in Kramers pairs. Each pair is counted once in $N$, and the factor 2 in $G_0$ accounts for its two members.

With $\lambda_n=(1-\tau_n)/\tau_n$ and $s=L/l$, where $l$ is the mean free path, the Dorokhov-Mello-Pereyra-Kumar (DMPK) equation for the joint density $P$ reads

$$\gamma\,\partial_sP=2\sum_n\partial_{\lambda_n}\!\left[\lambda_n(1+\lambda_n)J\,\partial_{\lambda_n}\frac PJ\right],\qquad J=\prod_{i<j}|\lambda_i-\lambda_j|^\beta,\qquad \gamma=\beta N+2-\beta.$$

Its premises are weak, independent scattering in successive thin slices and isotropic mixing of the channels. At $s=0$ every $\tau_n$ equals 1.

### From the density to moments

Multiply by a function $F$ of the eigenvalues and integrate by parts twice, with vanishing boundary terms:

$$\gamma\,\partial_s\langle F\rangle=2\left\langle\sum_n\partial_{\lambda_n}g_n+\frac\beta2\sum_{n\ne m}\frac{g_n-g_m}{\lambda_n-\lambda_m}\right\rangle,\qquad g_n=\lambda_n(1+\lambda_n)\,\partial_{\lambda_n}F.$$

For $F=T$ we have $g_n=-(1-\tau_n)$. The first sum is then $-T_2$, and each pair contributes $-\tau_n\tau_m$. Hence

$$\gamma\,\partial_s\langle T\rangle=-\beta\langle T^2\rangle-(2-\beta)\langle T_2\rangle.\tag{1}$$

**Predict:** when $F=T^2$, what appears besides $2T$ times the terms in (1)?

The second derivative now also acts on the prefactor $2T$. This adds $4\sum_n\lambda_n(1+\lambda_n)(\partial_{\lambda_n}T)^2=4(T_2-T_3)$, so

$$\gamma\,\partial_s\langle T^2\rangle=-2\beta\langle T^3\rangle-2(2-\beta)\langle TT_2\rangle+4\langle T_2-T_3\rangle.\tag{2}$$

The same rule applied to $T_2$ and $T_3$ gives

$$\gamma\,\partial_s\langle T_2\rangle=\beta\langle2T^2-4TT_2\rangle+(2-\beta)\langle2T_2-4T_3\rangle,\tag{3}$$

$$\gamma\,\partial_s\langle T_3\rangle=\beta\langle6TT_2-6TT_3-3T_2^2\rangle+(2-\beta)\langle6T_3-9T_4\rangle.\tag{4}$$

No finite set of these equations closes, because each one calls on higher moments. The expansion in $1/N$ at fixed $s$ supplies the closure.

### The leading order

Write $\langle T\rangle=Na+\dots$, $\langle T_2\rangle=Nb+\dots$ and $\langle T_3\rangle=Nc+\dots$, and let $u=1+s$. At leading order the averages of products factorise, and (1), (3) and (4) become

$$a'=-a^2,\qquad b'=2a^2-4ab,\qquad c'=6ab-6ac-3b^2,$$

where the prime means $d/ds=d/du$. All three functions equal 1 at $u=1$. The integrating factors $u^4$ for $b$ and $u^6$ for $c$ then lead to

$$a=\frac1u,\qquad b=\frac{2u^3+1}{3u^4},\qquad c=\frac{8u^6+5u^3-3u+5}{15u^7}.$$

The difference needed below is

$$b-c=\frac{2u^6+3u-5}{15u^7}.\tag{5}$$

## An attempt at the variance — WRONG

> **This attempt contains an error, and its final formula is wrong.**
>
> Let $v=\langle T^2\rangle-\langle T\rangle^2$. Subtract $2\langle T\rangle$ times (1) from (2):
>
> $$\gamma v'=-2\beta\left(\langle T^3\rangle-\langle T\rangle\langle T^2\rangle\right)-2(2-\beta)\left(\langle TT_2\rangle-\langle T\rangle\langle T_2\rangle\right)+4\langle T_2-T_3\rangle.$$
>
> The mean of $T$ is of order $N$ and its fluctuations are of order 1. For large $N$ we may therefore factorise,
>
> $$\langle T^3\rangle=\langle T\rangle\langle T^2\rangle,\qquad\langle TT_2\rangle=\langle T\rangle\langle T_2\rangle.$$
>
> Both brackets vanish. With $\gamma\to\beta N$ what remains is
>
> $$v'=\frac4\beta(b-c).$$
>
> Integrating (5) from $u=1$, where $v=0$, gives
>
> $$v_{\rm wrong}=\frac4{15\beta}\left[2\ln u-\frac7{30}-\frac3{5u^5}+\frac5{6u^6}\right].$$
>
> For $L\gg l$ the variance of $G/G_0$ would grow as $\frac{8}{15\beta}\ln(L/l)$.

**Stop here.** The integral is done correctly. Before reading on, ask what the first factorisation says about a random variable $T\ge0$.

## The symptom

Let $T'$ be an independent copy of $T$. Expanding the product and averaging gives

$$\langle T^3\rangle-\langle T\rangle\langle T^2\rangle=\frac12\left\langle(T-T')^2(T+T')\right\rangle.$$

The right side is an average of a non-negative quantity. It vanishes only if $T=T'$ with probability one, which means that $T$ does not fluctuate. The attempt's closure therefore implies $v=0$.

The attempt's answer says otherwise. The numerator $2u^6+3u-5$ in (5) is zero at $u=1$ and increases with $u$, so $v_{\rm wrong}>0$ for every $L>0$. The calculation assumes a closure that forbids fluctuations and then returns fluctuations. This contradiction shows up without knowledge of the correct variance.

## The faulty line

The faulty line is

$$\langle T^3\rangle=\langle T\rangle\langle T^2\rangle.$$

**Predict:** to which power of $N$ must $\langle T^3\rangle$ be known in order to find $v$ at order 1?

The left side of the variance equation, $\gamma v'$, is of order $N$. So $\langle T^3\rangle$ is needed down to order $N$, although its leading term is of order $N^3$. The factorisation keeps the order $N^3$ and spoils the order $N$.

To see this, let $\mu_3$ be the third central moment of $T$. Then

$$\langle T^3\rangle=\langle T\rangle^3+3\langle T\rangle v+\mu_3,\qquad\langle T\rangle\langle T^2\rangle=\langle T\rangle^3+\langle T\rangle v,$$

and the difference is

$$\langle T^3\rangle-\langle T\rangle\langle T^2\rangle=2\langle T\rangle v+\mu_3.\tag{6}$$

The term $2\langle T\rangle v$ is of order $N$, the same order as the source $4\langle T_2-T_3\rangle$. Relative to $\langle T^3\rangle$ it is of order $1/N^2$, but the larger terms have cancelled in the subtraction.

## The mended derivation

### Step 1: sort the cumulants by size

Consider the scaled sums $T_k/N$. Their drift under the DMPK equation is of order 1. The noise that correlates $T_j/N$ with $T_k/N$ has the strength

$$\frac{4}{\gamma N^2}\sum_n jk\,(1-\tau_n)\tau_n^{j+k},$$

which is of order $1/N^2$, since the sum has $N$ bounded terms. The scaled sums also start without fluctuations.

The formal weak-noise expansion, in powers of $1/N^2$, then gives covariances of order $N^{-2}$ and third cumulants of order $N^{-4}$ for the scaled sums. Undoing the scaling multiplies these by $N^2$ and $N^3$:

- covariances of the $T_k$ are of order 1;
- third cumulants of the $T_k$ are of order $1/N$.

This counting, at fixed $s$ and large $N$, is the closure used from here on.

### Step 2: the variance

**Predict:** which of the two brackets that the attempt set to zero survives at order $N$?

By (6), the first bracket is $2Nav$ at order $N$. The second is the covariance of $T$ and $T_2$, which is of order 1, so it drops out. Dividing by $\beta N$ leaves

$$v'+4av=\frac4\beta(b-c).\tag{7}$$

The new term $4av$ is a restoring force: a sample that conducts better than average loses conductance faster as the wire grows. Because $a=1/u$, the integrating factor is $u^4$:

$$(u^4v)'=\frac4{15\beta}\left(2u^3+\frac3{u^2}-\frac5{u^3}\right).$$

Integrate from $u=1$ with $v=0$. The constants at the lower limit add up to zero, and

$$v=\frac2{15\beta}\left[1-\frac6{u^5}+\frac5{u^6}\right].$$

The bracket tends to 1 for $L\gg l$, hence

$$\boxed{\operatorname{Var}\frac G{G_0}=\frac2{15\beta}\qquad(L\gg l)}$$

The logarithm is gone. The source falls off as $1/u$, and so does the restoring rate $4/u$, so the two balance at a constant variance that contains neither $L$, $l$ nor $N$.

### Step 3: the mean

**Predict:** equation (1) contains $\langle T^2\rangle$. Does replacing it by $\langle T\rangle^2$ spoil the order-1 correction to the mean?

Write $\langle T\rangle=Na+\delta$ with $\delta$ of order 1. The correction $\delta$ follows from the terms of order $N$ in (1). The replacement discards $\beta v$, which is of order 1, one order below what is needed. Here the factorisation is allowed.

Collecting the terms of order $N$ on both sides of (1) gives

$$\beta\delta'+(2-\beta)a'=-2\beta a\delta-(2-\beta)b.$$

Insert $a'=-a^2$ and divide by $\beta$:

$$\delta'+2a\delta=\left(1-\frac2\beta\right)(b-a^2).\tag{8}$$

The integrating factor is $u^2$, and

$$u^2(b-a^2)=\frac13\left(2u-3+\frac1{u^2}\right).$$

Its integral from 1 to $u$ is $(u-1)^3/(3u)$. Since $\delta=0$ at $u=1$,

$$\delta=\frac13\left(1-\frac2\beta\right)\left(\frac{u-1}u\right)^3=\frac13\left(1-\frac2\beta\right)\left(\frac L{L+l}\right)^3.$$

For $L\gg l$ the last factor tends to 1:

$$\boxed{\frac{\langle G\rangle}{G_0}=\frac{Nl}{L+l}+\frac13\left(1-\frac2\beta\right)\qquad(L\gg l)}$$

The order of limits is $N\to\infty$ at fixed $L/l$, followed by large $L/l$. Terms that vanish as $N\to\infty$ have been dropped.

Equation (8) also shows what a cruder closure would cost. Setting $\langle T_2\rangle=\langle T\rangle^2/N$, as if all channels transmitted equally, means $b=a^2$. The source vanishes, and the weak-localisation correction is lost for every $\beta$.

## The size of the error in the AuPd wire

**Predict:** what is the sign of the correction to the mean when spin-orbit scattering is strong?

For $\beta=4$ the factor $1-2/\beta$ equals $+1/2$. The correction is positive and tends to $+1/6$, which is weak antilocalisation. The variance tends to $1/30$.

Now take a model AuPd wire without a magnetic field. Spin-orbit scattering is assumed strong enough for $\beta=4$ to hold along the whole wire. Also assumed are $N=$ 3000 Kramers-degenerate channels, a mean free path of 5 nm and a length of 500 nm, over which the electrons stay phase-coherent. The numbers below belong to this model.

The leading term of the mean is $Nl/(L+l)=$ 29.7, and the finite-length formula adds $\delta=$ 0.162. Together they give $\langle G\rangle/G_0=$ 29.86. The slip leaves this mean untouched at the order kept, because $v$ does not enter (8).

The variance is another matter. With $\beta=4$, the two formulas give:

| $L/l$ | $\operatorname{Var}(G/G_0)$, mended | $\operatorname{Var}(G/G_0)$, wrong |
|---:|---:|---:|
| 1 | 0.0297 | 0.0765 |
| 10 | 0.0333 | 0.304 |
| 100 | 0.0333 | 0.600 |

The last row is the model wire. There the slip inflates the variance by a factor of 18.0.

The root-mean-square fluctuation is the square root of the variance times $G_0$. The mended result is 1.41 × 10⁻⁵ S, while the attempt gives 6.00 × 10⁻⁵ S, too large by a factor of 4.24.

**Last prediction:** double the length of the wire at fixed $l$, with $L\gg l$ and $N$ still large enough for the expansion. What happens to each variance?

The mended variance stays at $1/30$. The wrong one rises by $\frac{2}{15}\ln2=$ 0.0924, and it rises by the same amount at every further doubling. The missing term $4av$ is what stops this growth.